# How Stress Release Shifts the Quartic Polarization Anisotropy of Cubic Ferroelectrics: a program that tests the result

```python
"""
Result under test: for a cubic parent crystal with quartic polarization energy
    A*(P^2)^2 + B*S,   S = P1^2 P2^2 + P2^2 P3^2 + P3^2 P1^2,
going from zero strain to zero stress changes B by
    dB = (C11 - C12)*(Q11 - Q12)^2 - C44*Q44^2/2.
P: polarization (C/m^2); C11, C12, C44: stiffness at fixed P (Pa);
Q11, Q12, Q44: electrostriction (m^4/C^2), with ENGINEERING shear strain
e4 = 2*eps23 = Q44*P2*P3; a: quadratic coefficient (J m/C^2);
A0, B0: quartic coefficients at zero strain (J m^5/C^4).
Voigt order: 11, 22, 33, 23, 13, 12.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import minimize, brentq


def cubic_matrix(m11, m12, m44):
    """6x6 Voigt pattern of a cubic crystal."""
    return [[m11 if (i == j and i < 3) else m12 if (i < 3 and j < 3)
             else m44 if i == j else 0 for j in range(6)] for i in range(6)]


def products(p):
    """Voigt list of polarization products."""
    return [p[0]**2, p[1]**2, p[2]**2, p[1]*p[2], p[0]*p[2], p[0]*p[1]]


def pair_sum(p):
    return p[0]**2*p[1]**2 + p[1]**2*p[2]**2 + p[2]**2*p[0]**2


def shift_B(c11, c12, c44, q11, q12, q44):
    return (c11 - c12)*(q11 - q12)**2 - c44*q44**2/2


def shift_A(c11, c12, q11, q12):
    return -(c11 + 2*c12)*(q11 + 2*q12)**2/6 - (c11 - c12)*(q11 - q12)**2/3


# ---- Symbolic elimination of all six strains, with applied stress present ----
c11, c12, c44 = sp.symbols("c11 c12 c44", positive=True)
k11, k12, k44, sa, sA, sB, t1, t6 = sp.symbols("k11 k12 k44 a A0 B0 t1 t6")
pol = sp.symbols("p1:4")
strain = sp.symbols("e1:7")
evec = sp.Matrix(strain)
ppvec = sp.Matrix(products(pol))
coupling = sp.Matrix(cubic_matrix(c11*k11 + 2*c12*k12,
                                  c11*k12 + c12*(k11 + k12), c44*k44))
psq = sum(x**2 for x in pol)
energy_sym = (sa*psq + sA*psq**2 + sB*pair_sum(pol)
              + (evec.T*sp.Matrix(cubic_matrix(c11, c12, c44))*evec)[0]/2
              - (evec.T*coupling*ppvec)[0] - t1*strain[0] - t6*strain[5])
solution = sp.solve([sp.diff(energy_sym, s) for s in strain], strain, dict=True)[0]
solution = {s: sp.cancel(v) for s, v in solution.items()}
stress_free = {t1: 0, t6: 0}
law = sp.Matrix(cubic_matrix(k11, k12, k44))*ppvec
for s, expected in zip(strain, law):
    assert sp.simplify(solution[s].subs(stress_free) - expected) == 0
reduced = sp.Poly(sp.expand(energy_sym.subs(solution)), *pol)


def coef(monomial):
    return reduced.coeff_monomial(monomial)


dA_sym = shift_A(c11, c12, k11, k12)
dB_sym = shift_B(c11, c12, c44, k11, k12, k44)
for i in range(3):
    j = (i + 1) % 3
    fourth = coef(pol[i]**4)
    mixed = coef(pol[i]**2*pol[j]**2)
    assert sp.simplify(fourth - sA - dA_sym) == 0
    assert sp.simplify(mixed - 2*fourth - sB - dB_sym) == 0
# A constant stress enters only the quadratic terms.
assert sp.simplify(coef(pol[0]**2) - sa + t1*k11) == 0
assert sp.simplify(coef(pol[1]**2) - sa + t1*k12) == 0
assert sp.simplify(coef(pol[0]*pol[1]) + t6*k44) == 0

# ---- Example parameters: rounded, roughly barium-titanate-like elasticity ----
C11, C12, C44 = 180e9, 100e9, 120e9
Q11, Q12, Q44 = 0.11, -0.04, 0.06
a, A0, B0 = -7.0e7, 1.2e9, -1.0e9
dA = shift_A(C11, C12, Q11, Q12)
dB = shift_B(C11, C12, C44, Q11, Q12, Q44)
A_free, B_free = A0 + dA, B0 + dB
C = np.array(cubic_matrix(C11, C12, C44), dtype=float)
Q = np.array(cubic_matrix(Q11, Q12, Q44), dtype=float)
q = C @ Q
assert np.linalg.eigvalsh(C).min() > 0

# ---- Full tensors with tensor shear strain: checks the shear factors ----
delta = np.eye(3)
same = np.zeros((3, 3, 3, 3))
for i in range(3):
    same[i, i, i, i] = 1.0
dd = np.einsum("ij,kl->ijkl", delta, delta)
exchange = (np.einsum("ik,jl->ijkl", delta, delta)
            + np.einsum("il,jk->ijkl", delta, delta))
C_tensor = C12*dd + C44*exchange + (C11 - C12 - 2*C44)*same
Q_tensor = Q12*dd + Q44/4*exchange + (Q11 - Q12 - Q44/2)*same
rng = np.random.default_rng(4)
for _ in range(20):
    p = rng.normal(size=3)*0.2
    eps = np.einsum("ijkl,k,l->ij", Q_tensor, p, p)
    assert np.isclose(2*eps[1, 2], Q44*p[1]*p[2])
    relief = -0.5*np.einsum("ij,ijkl,kl", eps, C_tensor, eps)
    assert np.isclose(relief, dA*(p @ p)**2 + dB*pair_sum(p), rtol=1e-9)

# Isotropic solid: read Q44 off the strain tensor; the shift must vanish.
p = np.array([0.0, 0.2, 0.3])
eps = Q12*(p @ p)*delta + (Q11 - Q12)*np.outer(p, p)
Q44_iso = 2*eps[1, 2]/(p[1]*p[2])
assert abs(shift_B(C12 + 2*C44, C12, C44, Q11, Q12, Q44_iso)) < 1e-9*dB


# ---- Joint numerical minimization over polarization and strain ----
def energy(p, e, b0=B0):
    p2 = p @ p
    return (a*p2 + A0*p2**2 + b0*pair_sum(p) + 0.5*e @ C @ e
            - e @ q @ np.array(products(p)))


P_UNIT, E_UNIT, F_UNIT = 0.1, 3e-3, 1e6   # scaling for the optimizer
no_strain = np.zeros(6)


def global_minimum(clamped):
    best = None
    for _ in range(8):
        start = rng.normal(size=3 if clamped else 9)

        def cost(x):
            e = no_strain if clamped else x[3:]*E_UNIT
            return energy(x[:3]*P_UNIT, e)/F_UNIT
        found = minimize(cost, start, method="BFGS")
        if best is None or found.fun < best.fun:
            best = found
    return np.sort(np.abs(best.x[:3]))*P_UNIT, best.fun*F_UNIT


def direction_minimum(direction, clamped, b0=B0):
    n = np.array(direction, dtype=float)
    n /= np.linalg.norm(n)

    def cost(x):
        e = no_strain if clamped else x[1:]*E_UNIT
        return energy(n*x[0]*P_UNIT, e, b0)/F_UNIT
    start = np.zeros(1 if clamped else 7)
    start[0] = 2.0
    found = minimize(cost, start, method="BFGS")
    return abs(found.x[0])*P_UNIT, found.fun*F_UNIT


axes = {"[100]": ((1, 0, 0), 0.0), "[110]": ((1, 1, 0), 0.25),
        "[111]": ((1, 1, 1), 1/3)}
table = {}
for clamped, A, B in ((True, A0, B0), (False, A_free, B_free)):
    for name, (direction, g) in axes.items():
        size, depth = direction_minimum(direction, clamped)
        quartic = A + g*B
        assert quartic > 0
        assert np.isclose(size, np.sqrt(-a/(2*quartic)), rtol=1e-4)
        assert np.isclose(depth, -a**2/(4*quartic), rtol=1e-6)
        table[clamped, name] = (size, depth)

P_clamped, F_clamped = global_minimum(True)
P_free, F_free = global_minimum(False)
assert np.allclose(P_clamped, table[True, "[111]"][0]/np.sqrt(3), atol=1e-4)
assert np.allclose(P_free, [0, 0, table[False, "[100]"][0]], atol=1e-4)
assert np.isclose(F_clamped, table[True, "[111]"][1], rtol=1e-6)
assert np.isclose(F_free, table[False, "[100]"][1], rtol=1e-6)


# ---- Phase boundaries located from equal minimum energies ----
def imbalance(b0, clamped):
    return (direction_minimum((1, 0, 0), clamped, b0)[1]
            - direction_minimum((1, 1, 1), clamped, b0)[1])/F_UNIT


edge_free = brentq(imbalance, -2.2e9, -1.0e9, args=(False,), xtol=1e3)
edge_clamped = brentq(imbalance, -0.7e9, 0.8e9, args=(True,), xtol=1e3)
assert abs(edge_free + dB) < 1e-4*dB
assert abs(edge_clamped) < 1e-4*dB


# ---- Curvatures by finite differences ----
def relaxed_energy(p):
    return energy(p, np.linalg.solve(C, q @ np.array(products(p))))


def hessian(function, p, h=1e-3):
    step = h*np.eye(3)
    return np.array([[(function(p + u + v) - function(p + u - v)
                       - function(p - u + v) + function(p - u - v))/(4*h*h)
                      for v in step] for u in step])


Ps = table[False, "[100]"][0]
p_tet = np.array([Ps, 0.0, 0.0])
e_tet = np.linalg.solve(C, q @ np.array(products(p_tet)))
stiff_free = hessian(relaxed_energy, p_tet)[1, 1]
stiff_frozen = hessian(lambda p: energy(p, e_tet), p_tet)[1, 1]
assert np.isclose(stiff_free, 2*B_free*Ps**2, rtol=1e-3)
assert np.isclose(stiff_frozen, (2*B_free + C44*Q44**2)*Ps**2, rtol=1e-3)
# [110] is a saddle with exactly one falling direction in both cases.
for clamped, function in ((True, lambda p: energy(p, no_strain)),
                          (False, relaxed_energy)):
    p_orth = table[clamped, "[110]"][0]*np.array([1, 1, 0])/np.sqrt(2)
    eigenvalues = np.linalg.eigvalsh(hessian(function, p_orth))
    assert eigenvalues[0] < -1e6 and eigenvalues[1] > 1e6

# ---- Sizes of neglected effects ----
eps0, kB, charge = constants.epsilon_0, constants.k, constants.e
cell, temperature = 0.40e-9, 300.0
sixth = 3e9               # assumed coefficient of P^2*S, J m^9/C^6; in real crystals it can be negative and larger
third_elastic = -10*C11   # rough third-order stiffness, Pa
background = 7.0          # rough background relative permittivity
shift_energy = dB*Ps**4/3
third_energy = abs(third_elastic*e_tet[0]**3/6)
depolar = Ps**2/(2*eps0*background)
gap_free = table[False, "[111]"][1] - table[False, "[100]"][1]
gap_cell = gap_free*cell**3/charge*1e3
hold = -q @ np.array(products(P_clamped))
wrong_dB = shift_B(C11, C12, C44, Q11, Q12, 2*Q44)

print(f"C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Q11, Q12, Q44 = {Q11:.2f}, {Q12:.2f}, {Q44:.2f} m^4/C^2")
print(f"a = {a:.2e} J m/C^2")
print(f"q11, q12, q44 = {q[0,0]/1e9:.2f}, {q[0,1]/1e9:.2f}, "
      f"{q[3,3]/1e9:.2f} GJ m/C^2")
print("Quartic coefficients in 1e9 J m^5/C^4:")
print(f"  normal-strain part of dB = {(C11-C12)*(Q11-Q12)**2/1e9:.3f}")
print(f"  shear part of dB = {-C44*Q44**2/2/1e9:.3f}")
print(f"  dB = {dB/1e9:.3f}")
print(f"  dA = {dA/1e9:.3f}")
print(f"  shift of a12 (other form) = {(2*dA+dB)/1e9:.3f}")
print(f"  A clamped, stress-free = {A0/1e9:.3f}, {A_free/1e9:.3f}")
print(f"  B clamped, stress-free = {B0/1e9:.3f}, {B_free/1e9:.3f}")
print(f"  boundary B0, clamped = {abs(edge_clamped)/1e9:.3f}")
print(f"  boundary B0, stress-free = {edge_free/1e9:.3f}")
print(f"  dB if Q44 is doubled by mistake = {wrong_dB/1e9:.3f}")
print("Minimum along each axis: P (uC/cm2), energy (MJ/m^3)")
for clamped, label in ((True, "clamped"), (False, "stress-free")):
    for name in axes:
        size, depth = table[clamped, name]
        print(f"  {label} {name}: {size*100:.2f}, {depth/1e6:.3f}")
print(f"Global clamped |Pi| = {np.round(P_clamped*100, 2)} uC/cm2")
print(f"Global stress-free |Pi| = {np.round(P_free*100, 2) + 0.0} uC/cm2")
print(f"Tetragonal strain along axis = {e_tet[0]*100:.3f} %")
print(f"Tetragonal strain across axis = {e_tet[1]*100:.3f} %")
print(f"Transverse stiffness, stress-free = {stiff_free:.3e} J m/C^2")
print(f"Transverse stiffness, frozen = {stiff_frozen:.3e} J m/C^2")
print(f"Transverse susceptibility, stress-free = {1/(eps0*stiff_free):.0f}")
print(f"Transverse susceptibility, frozen = {1/(eps0*stiff_frozen):.0f}")
print(f"Holding stress, clamped [111]: normal = {hold[0]/1e9:.3f} GPa")
print(f"Holding stress, clamped [111]: |shear| = {q[3,3]*P_clamped[0]**2/1e9:.3f} GPa")
print(f"Energy dB*P^4/3 = {shift_energy/1e6:.3f} MJ/m^3")
print(f"Assumed sixth-order coefficient = {sixth:.1e} J m^9/C^6")
print(f"Sixth-order term / dB = {sixth*Ps**2/dB:.3f}")
print(f"Sixth-order term / stress-free B = {sixth*Ps**2/B_free:.3f}")
print(f"Rough third-order stiffness = {third_elastic/1e9:.0f} GPa")
print(f"Third-order elastic energy = {third_energy/1e6:.3f} MJ/m^3")
print(f"Third-order energy / (dB*P^4/3) = {third_energy/shift_energy:.3f}")
print(f"Rough background permittivity = {background:.0f}")
print(f"Open-circuit depolarizing energy = {depolar/1e6:.0f} MJ/m^3")
print(f"Cell edge = {cell*1e9:.2f} nm, temperature = {temperature:.0f} K")
print(f"Stress-free [111]-[100] gap per cell = {gap_cell:.3f} meV")
print(f"Thermal energy kT = {kB*temperature/charge*1e3:.2f} meV")
print(f"Cells whose total gap equals kT = "
      f"{kB*temperature/(gap_free*cell**3):.0f}")
print("all assertions hold")
```

It prints:

```
C11, C12, C44 = 180, 100, 120 GPa
Q11, Q12, Q44 = 0.11, -0.04, 0.06 m^4/C^2
a = -7.00e+07 J m/C^2
q11, q12, q44 = 11.80, -0.20, 7.20 GJ m/C^2
Quartic coefficients in 1e9 J m^5/C^4:
  normal-strain part of dB = 1.800
  shear part of dB = -0.216
  dB = 1.584
  dA = -0.657
  shift of a12 (other form) = 0.270
  A clamped, stress-free = 1.200, 0.543
  B clamped, stress-free = -1.000, 0.584
  boundary B0, clamped = 0.000
  boundary B0, stress-free = -1.584
  dB if Q44 is doubled by mistake = 0.936
Minimum along each axis: P (uC/cm2), energy (MJ/m^3)
  clamped [100]: 17.08, -1.021
  clamped [110]: 19.19, -1.289
  clamped [111]: 20.10, -1.413
  stress-free [100]: 25.39, -2.256
  stress-free [110]: 22.54, -1.778
  stress-free [111]: 21.78, -1.661
Global clamped |Pi| = [11.6 11.6 11.6] uC/cm2
Global stress-free |Pi| = [ 0.    0.   25.39] uC/cm2
Tetragonal strain along axis = 0.709 %
Tetragonal strain across axis = -0.258 %
Transverse stiffness, stress-free = 7.529e+07 J m/C^2
Transverse stiffness, frozen = 1.031e+08 J m/C^2
Transverse susceptibility, stress-free = 1500
Transverse susceptibility, frozen = 1095
Holding stress, clamped [111]: normal = -0.153 GPa
Holding stress, clamped [111]: |shear| = 0.097 GPa
Energy dB*P^4/3 = 2.194 MJ/m^3
Assumed sixth-order coefficient = 3.0e+09 J m^9/C^6
Sixth-order term / dB = 0.122
Sixth-order term / stress-free B = 0.331
Rough third-order stiffness = -1800 GPa
Third-order elastic energy = 0.107 MJ/m^3
Third-order energy / (dB*P^4/3) = 0.049
Rough background permittivity = 7
Open-circuit depolarizing energy = 520 MJ/m^3
Cell edge = 0.40 nm, temperature = 300 K
Stress-free [111]-[100] gap per cell = 0.238 meV
Thermal energy kT = 25.85 meV
Cells whose total gap equals kT = 109
all assertions hold
```
